# Spontaneous Interface Charge of Lattice-Matched InAlN on GaN: Linear versus Bowed Polarisation

## The question

A layer of $\mathrm{In}_x\mathrm{Al}_{1-x}\mathrm{N}$ is grown coherently on thick, relaxed GaN. The growth direction $+z$ is the $+c$ direction (metal face), and GaN lies below the layer. The alloy is random and uniform, the interface is abrupt, and the top surface is free of stress. All polarisations $P$ are components along $+z$.

The material values are rough typical ones. The polarisations come from a published set of density-functional calculations that use zinc blende as the reference structure. They are neither exact nor measured.

| | GaN | AlN | InN |
|---|---|---|---|
| $a$ (nm) | 0.3189 | 0.3112 | 0.3545 |
| $P$ (uC/cm2) | −3.4 | −9.0 | −4.2 |

The in-plane lattice constant of the free alloy follows Vegard's law, $a(x)=x\,a_I+(1-x)\,a_A$, where the subscripts $I$, $A$ and $G$ stand for InN, AlN and GaN. Its spontaneous polarisation is

$$P(x)=xP_I+(1-x)P_A+b\,x(1-x).$$

Linear interpolation sets $b=0$; the published bowing is $b=+7.0$ uC/cm2.

(a) Find the composition $x_0$ that is lattice matched in-plane, and show that the piezoelectric polarisation vanishes there.

(b) Derive the bound interface charge $\sigma$, including its sign.

(c) Evaluate $\sigma$ with and without bowing, and derive a closed formula for the difference.

(d) The polarisations are measured from a reference structure. Show why the reference drops out at lattice match.

(e) How far do a composition error of $+0.01$, cooling from the growth temperature, and the choice of input data move the answer?

(f) A transistor has a 10 nm barrier of this alloy. The electron energy rises by 1.5 eV from the interface to the surface. Find the electron density for both values of $\sigma$.

## Model answers

### (a) Lattice match and the piezoelectric term

A coherent layer takes the in-plane lattice constant of GaN. Its in-plane strain, relative to its own free state, is

$$\varepsilon=\frac{a_G-a(x)}{a(x)}.$$

This vanishes when $a(x_0)=a_G$. Writing Vegard's law as $a(x)=a_A+x(a_I-a_A)$ and solving for $x$,

$$x_0=\frac{a_G-a_A}{a_I-a_A}=\frac{0.0077}{0.0433}=0.1778 .$$

The layer is thus about 18 % InN and 82 % AlN. The lattice constants along $c$ need not agree, because the layer is free to choose its height.

For the piezoelectric part we need the strain $\varepsilon_3$ along $c$. With equal in-plane strains $\varepsilon_1=\varepsilon_2=\varepsilon$, the part of the elastic energy density that depends on $\varepsilon_3$ is

$$W=2C_{13}\,\varepsilon\,\varepsilon_3+\tfrac12 C_{33}\,\varepsilon_3^2 .$$

The free surface lets $\varepsilon_3$ minimise $W$:

$$0=\frac{\partial W}{\partial\varepsilon_3}=2C_{13}\varepsilon+C_{33}\varepsilon_3
\quad\Rightarrow\quad
\varepsilon_3=-\frac{2C_{13}}{C_{33}}\,\varepsilon .$$

The piezoelectric polarisation, at zero electric field and to first order in strain, is then

$$P_{pz}=e_{31}(\varepsilon_1+\varepsilon_2)+e_{33}\varepsilon_3
=2\varepsilon\,B,\qquad B=e_{31}-e_{33}\frac{C_{13}}{C_{33}} .$$

It is proportional to $\varepsilon$ and vanishes at $x_0$. The relaxed GaN has no piezoelectric term either, so the interface charge is purely spontaneous. We take rough constants, interpolated linearly to this alloy: $e_{31}=-0.60$ and $-0.57$ C/m2, $e_{33}=1.46$ and $0.97$ C/m2, $C_{13}=108$ and $92$ GPa, $C_{33}=373$ and $224$ GPa for AlN and InN. They give $B\approx-101$ uC/cm2. They do not come from the same calculations as the tabulated polarisations, and other published constants give a magnitude smaller by about 15 %, which carries over to the piezoelectric shifts in part (e). As $B$ is not zero, any mismatch brings the piezoelectric term back.

### (b) The interface charge

The bound charge density is $\rho=-\nabla\cdot\mathbf P$. Here $\mathbf P$ varies with $z$ alone, so $\rho=-dP/dz$. Integrating from just below the interface to just above it gives the charge per area:

$$\sigma=-\int\frac{dP}{dz}\,dz=-(P_{\text{upper}}-P_{\text{lower}})
=P_G-P(x_0).$$

The sign can be seen by counting charges. Represent each crystal by cells of height $c$, each with a sheet $-s$ below and a sheet $+s$ at a distance $\delta$ above it. The dipole per volume is $P=s\delta/c$. Now add up all the charge below a height $z$. This running total is $-s$ between the two sheets of a cell and zero elsewhere, so its average over a period is $-s\delta/c=-P$. On crossing the interface the average changes from $-P_{\text{lower}}$ to $-P_{\text{upper}}$. The increase, $P_{\text{lower}}-P_{\text{upper}}$, is the interface charge.

Both polarisations are negative here, and that of the alloy is larger in magnitude. Hence $\sigma>0$, and the interface attracts electrons.

If the same layers are grown along $-c$ (nitrogen face), the components along the growth direction change sign. The formula then gives $\sigma=-P_G+P(x_0)$, the same magnitude with a negative sign.

### (c) Linear interpolation against bowing

The linear part of the alloy polarisation is

$$P_{\text{lin}}=0.1778(-4.2)+0.8222(-9.0)=-8.146\ \text{uC/cm2}.$$

For the bowing term, $x_0(1-x_0)=0.1462$, and so

$$P_{\text{bow}}=-8.146+7.0\times0.1462=-7.123\ \text{uC/cm2}.$$

The interface charges follow from part (b):

$$\sigma_{\text{lin}}=-3.4+8.146=4.746\ \text{uC/cm2},$$

$$\sigma_{\text{bow}}=-3.4+7.123=3.723\ \text{uC/cm2}.$$

Division by the elementary charge gives the equivalent number of charges per area:

$$\frac{\sigma_{\text{lin}}}{e}=2.96\times10^{13}\ \text{cm}^{-2},\qquad
\frac{\sigma_{\text{bow}}}{e}=2.32\times10^{13}\ \text{cm}^{-2}.$$

The third digit serves the comparison; the inputs do not fix the charge that well, as part (e) shows.

For the closed formula, subtract the two charges. The end-point terms and $P_G$ cancel, because they are the same in both:

$$\sigma_{\text{lin}}-\sigma_{\text{bow}}=P_{\text{bow}}-P_{\text{lin}}=b\,x_0(1-x_0).$$

From part (a),

$$1-x_0=\frac{(a_I-a_A)-(a_G-a_A)}{a_I-a_A}=\frac{a_I-a_G}{a_I-a_A},$$

and therefore

$$\boxed{\;\sigma_{\text{lin}}-\sigma_{\text{bow}}=b\,\frac{(a_G-a_A)(a_I-a_G)}{(a_I-a_A)^2}\;}$$

Its value is 1.02 uC/cm2, or $0.64\times10^{13}$ cm$^{-2}$. Relative to the bowed charge, linear interpolation of the tabulated values is too high by 27.5 %. This figure belongs to the zinc-blende reference, as part (d) explains.

The sign has a simple origin. Since $d^2P/dx^2=-2b<0$, the curve $P(x)$ lies above the straight line between its end points. For negative polarisations, "above" means smaller in magnitude, so the contrast with GaN shrinks. The sign convention of $b$ matters: if the bowing term were subtracted with the same positive $b$, the charge would come out as $4.746+1.023=5.77$ uC/cm2, on the wrong side of the linear value.

The difference vanishes if GaN matches either end compound, $a_G\to a_A$ or $a_G\to a_I$, since no mixing is then needed. For fixed $b$ it is largest when GaN lies midway, where it equals $b/4=1.75$ uC/cm2. The matched alloy, though only 18 % InN, already shows 58 % of that maximum.

### (d) Why the reference structure drops out

The polarisation of a periodic crystal is defined up to multiples of $e/A$, where $A$ is the area of the in-plane cell: moving one elementary charge per cell from one surface to the other changes it by this amount. A tabulated spontaneous polarisation is the difference between the wurtzite crystal and a reference crystal. At an interface, the total polarisations matter, so the reference terms must be compared too.

Consider zinc blende along [111], with ions of charge $+3e$ and $-3e$. Let $h$ be the spacing of successive double layers. The anion lies $3h/4$ above its cation, and the volume per ion pair is $Ah$. Thus

$$P_{\text{ref}}=\frac{(-3e)(3h/4)}{Ah}=-\frac{9}{4}\frac eA .$$

Adding $3e/A$, which is allowed, gives $\tfrac34\,e/A$. The spacing $h$ has cancelled, so for these rigid ions a stretch along [111] that moves all of them in proportion does not change the result. In a real crystal such a stretch would add a piezoelectric term. We therefore take the reference as unstretched and cubic; its polarisation then depends on the in-plane area alone.

At lattice match, $A$ is the same on both sides. The reference terms are therefore equal and leave $\sigma=P_G-P(x_0)$ intact, provided that the interface carries no additional whole elementary charge per cell. Such a charge would be $e/A=181.9$ uC/cm2, about fifty times the charge found here.

This argument requires that all three polarisations use the same reference structure. Values based on different references cannot be mixed in one subtraction.

The reference drops out of the interface charge if the true alloy polarisation is used, but not if the linear rule replaces it. The term $\tfrac34\,e/A$ is not linear in $x$, because $A$ grows as $a(x)^2$. Suppose we add this term to each tabulated value, which amounts to using a planar layered crystal of zero polarisation as the reference. The totals for GaN, AlN and InN are then 133.0, 134.3 and 106.2 uC/cm2, and interpolating them linearly gives $\sigma=3.76$ uC/cm2, close to the bowed 3.72. Most of the bowing at this composition thus reflects the choice of reference. The value $b=7.0$ uC/cm2 must be used only with the zinc-blende values.

### (e) Sensitivity

**Composition.** Differentiating $\sigma=P_G-P(x)$ gives the spontaneous part:

$$\frac{d\sigma}{dx}=P_A-P_I-b(1-2x).$$

At $x_0$ this is $-4.8-7.0\times0.644=-9.31$ uC/cm2 per unit $x$. An error of $+0.01$ thus lowers the charge by 0.09 uC/cm2.

The layer is also no longer matched. Extra indium enlarges its free lattice constant, so GaN compresses it, with $\varepsilon=-0.136\,\%$. From part (a),

$$P_{pz}=2(-0.00136)(-101)\approx+0.27\ \text{uC/cm2}.$$

This opposes the negative spontaneous polarisation of the layer and lowers $\sigma$ by the same 0.27 uC/cm2. The total change is −0.37 uC/cm2, about 10 % of the bowed charge. Three quarters of it is piezoelectric: a small departure from match matters mainly through strain.

**Temperature.** Suppose the layer is matched at the growth temperature and then cooled by 800 K. Take rough expansion coefficients of $5.6\times10^{-6}$/K for GaN and $4.1\times10^{-6}$/K for the layer. GaN contracts more and compresses the layer:

$$\varepsilon\approx-(5.6-4.1)\times10^{-6}\times800=-0.12\,\% .$$

The resulting $P_{pz}=+0.24$ uC/cm2 lowers $\sigma$ by 0.24 uC/cm2, or 7 %. If the tabulated lattice constants hold at room temperature, a layer matched when hot also contains more indium than $x_0$, by about 0.009. This lowers $\sigma$ by a further 0.08 uC/cm2, so the total change is −0.33 uC/cm2 (adding the unrounded parts), or 9 %. The change of the spontaneous polarisations themselves with temperature is left out.

**Lattice constant of InN.** Replacing 0.3545 nm by 0.3538 nm moves the matched composition to 0.1808. If the layer is grown at this new match, the bowed charge changes by −0.03 uC/cm2, which is less than 1 %.

**End-point polarisations.** An earlier published set has −2.9, −8.1 and −3.2 uC/cm2 for GaN, AlN and InN. Linear interpolation then gives

$$\sigma=-2.9+0.1778\times3.2+0.8222\times8.1=4.33\ \text{uC/cm2},$$

which is 0.42 uC/cm2 below the linear result of part (c). This change has nothing to do with bowing. Comparing the earlier linear value with the later bowed value would give a difference of $4.33-3.72=0.61$ uC/cm2, and would hide two fifths of the bowing effect. A comparison of interpolation rules must keep the end points fixed.

The bowing correction of 1.02 uC/cm2 is larger than each of these shifts, but the largest of them, 0.42 uC/cm2, is still two fifths of it. The bowed result is 3.7 uC/cm2 for the tabulated inputs, and the shifts examined here reach several tenths. They are not a full error estimate, because only two sets of calculated polarisations were compared. Alloy clustering, grading of the interface and bowing of the lattice constant have not been estimated.

### (f) From bound charge to electrons

The bound charge $\sigma$, defined at zero field, is fixed by the crystal; the response of the barrier to a field, including its small piezoelectric part, is counted in the permittivity. The electron density also depends on the voltage across the barrier. Let $n$ be the number of electrons per area, all held in the GaN near the interface, and let the field vanish deeper in the GaN. Gauss's law, applied from that depth up into the barrier, gives the upward field

$$F=\frac{\sigma-en}{\epsilon_s},$$

with $\epsilon_s$ the permittivity of the barrier. The electric potential falls by $Fd$ across a thickness $d$, and the energy of an electron rises by $eFd$. Calling this rise $eV$, we have $F=V/d$ and

$$en=\sigma-\frac{\epsilon_sV}{d}.$$

Take $\epsilon_s=10\,\epsilon_0$, $d=10$ nm and $V=1.5$ V. The charge lost to the barrier voltage is

$$\frac{\epsilon_sV}{d}=\frac{10\times8.854\times10^{-14}\ \text{F/cm}\times1.5\ \text{V}}{10^{-6}\ \text{cm}}=1.33\ \text{uC/cm2}.$$

The electron densities are therefore

$$n_{\text{lin}}=\frac{(4.746-1.328)\ \text{uC/cm2}}{e}=2.13\times10^{13}\ \text{cm}^{-2},$$

$$n_{\text{bow}}=\frac{(3.723-1.328)\ \text{uC/cm2}}{e}=1.49\times10^{13}\ \text{cm}^{-2}.$$

As a test of the Gauss argument, Poisson's equation was integrated for the bowed case with the electrons spread over a few nanometres of GaN and the polarisation step spread over 0.05 nm. The rise was 1.497 V, against the 1.5 V put in. The shape of the electron cloud does not enter as long as it stays below the barrier. The missing 3 mV comes from the upper half of the step, where the field has not yet reached its full value: over these 0.025 nm it falls short by $\sigma/(4\epsilon_s)\approx1.05$ MV/cm on average, which costs about 2.6 mV.

With $V$ held fixed, the absolute difference is still $0.64\times10^{13}$ cm$^{-2}$, but it is now 43 % of the smaller density. Subtracting the same loss from both charges magnifies their relative difference. For a thick barrier the loss tends to zero and $en\to\sigma$. For a thin one the electrons disappear at $d=\epsilon_sV/\sigma$, which is 3.6 nm with bowing and 2.8 nm without, again at $V=1.5$ V. In a device with a fixed surface level, $V$ falls by roughly half a volt as the electrons leave (the exact amount depends on the band offset and on the density counted as empty), because the Fermi level at the interface drops relative to the GaN band edge. If $V=1.5$ V holds for the filled 10 nm barrier, these two thicknesses are therefore overestimates: a drop of 0.5 V would turn the bowed 3.6 nm into about 2.4 nm. They should not be used as design values.

**Fields.** The barrier field is 1.5 MV/cm. Without electrons, the bowed charge would cause a field step $\sigma/\epsilon_s=4.2$ MV/cm. If the barrier carried all of it, 4.2 V would lie across 10 nm. For scale, the breakdown field of bulk GaN is roughly 3 MV/cm; a thin InAlN layer need not share this limit. Tunnelling through the barrier has not been estimated. It affects the leakage current and the electron balance, not the bound charge.

**Degeneracy.** If all electrons occupy one subband of mass $m=0.2\,m_e$, the density of states per area is $m/(\pi\hbar^2)$, including spin. At low temperature the Fermi energy above the subband edge is

$$E_F=\frac{\pi\hbar^2n}{m}=0.18\ \text{eV}$$

for the bowed density. This is 6.9 times $kT$ at 300 K, so the gas is degenerate and Boltzmann statistics would fail. Occupation of further subbands would lower this $E_F$. The statistics influence $V$, but not $\sigma$.

**The real case.** InAlN/GaN transistors use barriers near this composition, typically around 10 nm thick, with electron densities of roughly $2\times10^{13}$ cm$^{-2}$. The model values are of this size, but such agreement cannot decide between the two interpolations, because $V$ was assumed: the bowed charge gives $2\times10^{13}$ cm$^{-2}$ at $V=0.6$ V, the linear one at $V=1.7$ V. Real layers also depart from perfect match, and an indium error of 0.01 moves the bound charge by about 10 %. Many devices have a thin AlN film between GaN and InAlN. The bound charges on its two faces add up to

$$(P_G-P_{\text{film}})+(P_{\text{film}}-P(x_0))=P_G-P(x_0),$$

as long as the film is coherent with GaN, so that the barrier above it stays lattice matched. The piezoelectric polarisation of the film is part of $P_{\text{film}}$ and cancels. Such a film leaves the total bound charge unchanged, while its internal field alters the voltage balance and hence $n$; that shift is not calculated here.

The numerical output below lists the main inputs and gives many of the results to more digits.

## Values computed for the example and the checks

```
Lattice constants GaN, AlN, InN: 0.3189, 0.3112, 0.3545 nm
P of GaN, AlN, InN: -3.4, -9.0, -4.2 uC/cm2
Bowing parameter b: 7.0 uC/cm2
Matched In fraction x0: 0.1778
x of zero piezo polarisation, root search: 0.1778
x0(1-x0): 0.1462
Alloy P, linear: -8.146 uC/cm2
Alloy P, bowed: -7.123 uC/cm2
Interface charge, linear: 4.746 uC/cm2
Interface charge, bowed: 3.723 uC/cm2
Counted charge, linear: 4.746 uC/cm2
Counted charge, bowed: 3.723 uC/cm2
Linear minus bowed, closed formula: 1.023 uC/cm2
Sheet density, linear: 2.962 e13 cm^-2
Sheet density, bowed: 2.324 e13 cm^-2
Density difference: 0.639 e13 cm^-2
Linear overestimate: 27.5 % of bowed
Zinc-blende reference: 0.7500 of e/A, modulo 1
e/A at GaN lattice constant: 181.9 uC/cm2
Slope dsigma/dx at x0, bowed: -9.310 uC/cm2 per unit x
Composition error taken: +0.01
  layer strain: -0.136 %
  spontaneous change of charge: -0.092 uC/cm2
  piezoelectric change of charge: -0.274 uC/cm2
  total change of charge: -0.366 uC/cm2
Other InN lattice constant: 0.3538 nm
  matched x: 0.1808; charge change -0.027 uC/cm2
Expansion GaN, layer: 5.6, 4.1 e-6/K
Match at growth, cooling by 800 K
  strain -0.120 %; charge change -0.244 uC/cm2
Earlier P of GaN, AlN, InN: -2.9, -8.1, -3.2 uC/cm2
  linear charge, earlier set: 4.329 uC/cm2
  change from later linear value: -0.418 uC/cm2
Barrier: 10 nm, rise 1.5 V, eps_r 10
  rise from Poisson integration: 1.497 V
  charge lost to barrier voltage: 1.328 uC/cm2
  electron density, linear: 2.134 e13 cm^-2
  electron density, bowed: 1.495 e13 cm^-2
Barrier field: 1.50 MV/cm
Unscreened field step, bowed: 4.20 MV/cm
Rough GaN breakdown field taken: 3.0 MV/cm
Electron mass taken: 0.2 m_e; temperature 300 K
One-subband Fermi energy: 0.179 eV; kT: 0.0259 eV
Fermi energy over kT: 6.9
```
